Beta-Hydride Elimination Enthalpy and the Weak β C–H Bond of Ethyl

**The wrong bond energy**

Suppose that a tin–ethyl bond in a precursor vapour can break in two ways. It can split into two radicals, at a cost of roughly 2.8 eV, or it can eliminate ethylene and leave a tin hydride. To estimate the second cost one counts bonds: a Sn–C bond and a C–H bond are lost, and a Sn–H bond worth roughly 3.3 eV is gained. With the C–H bond enthalpy of ethane, calculated below as 4.21 eV, the count gives

2.8 + 4.21 − 3.3 = 3.71 eV.

Elimination then appears to cost more than tearing the ethyl group off. The conclusion is wrong, because the count leaves out the π bond that forms in ethylene. The C–H bond to be entered is that of the ethyl radical, not that of ethane. Its calculated enthalpy is 1.49 eV, and the cost of elimination falls to about 1 eV.

The reaction is

M–CH₂–CH₃ → M–H + CH₂=CH₂.

M stands for the metal atom with all its other ligands. The carbon bound to the metal is called α and the next one β. The hydrogen that moves to the metal comes from the β carbon.

Three bond enthalpies are needed. Each is the enthalpy of a reaction at temperature T and standard pressure p°, with every species relaxed to its own equilibrium structure:

M–C₂H₅ → M + C₂H₅, enthalpy D(M–C)

C₂H₅ → C₂H₄ + H, enthalpy D_β

M–H → M + H, enthalpy D(M–H).

All are counted positive when heat is absorbed, and all energies are per molecule. The result to be derived is

ΔH_elim = D(M–C) + D_β − D(M–H).  (1)

**First derivation: enthalpy as a state function**

Let H(X) be the standard enthalpy of species X at temperature T. The reaction enthalpy is that of the products minus that of the reactant:

ΔH_elim = H(MH) + H(C₂H₄) − H(MC₂H₅).

Add and subtract the enthalpies of the three fragments M, C₂H₅ and H. This changes nothing, but it allows the terms to be grouped:

ΔH_elim = [H(M) + H(C₂H₅) − H(MC₂H₅)]
 + [H(C₂H₄) + H(H) − H(C₂H₅)]
 − [H(M) + H(H) − H(MH)].

To check the grouping, follow each fragment. H(M) appears with a plus sign in the first bracket and a minus sign before the third. H(C₂H₅) is added in the first and subtracted in the second. H(H) is added in the second and subtracted with the third. What remains is H(C₂H₄) − H(MC₂H₅) + H(MH), as required. The last sign is positive because H(MH) stands with a minus inside a bracket that is itself subtracted.

The brackets are D(M–C), D_β and D(M–H), in that order, which proves equation (1). The metal–hydrogen term is negative because that bond is made, while its bond enthalpy is defined for breaking.

The radicals serve as bookkeeping. The hydrogen may pass directly from carbon to metal without any radical being formed; the difference between the initial and final enthalpies is the same.

One condition is hidden in the cancellation of H(M). The fragment M must be the same species in both metal bond enthalpies, with the same ligands and the same electronic state. If the metal–hydrogen value is taken from a compound M′–H with different ligands, equation (1) acquires the error D(M–H) − D(M′–H).

**Second derivation: equilibrium constants of ideal gases**

The same result follows from statistical mechanics, starting from molecular energy levels instead of reaction heats. Let all species be ideal gases, with energies measured from a common zero. A molecule with levels ε_i in a volume V has the partition function

q = Σ_i exp(−ε_i/kT).

The volume enters through the translational motion, and q = Vφ(T), where φ depends on temperature alone. For N molecules the chemical potential is

μ = −kT ln(q/N) = −kT ln(φV/N).

With the ideal-gas law V/N = kT/p, where p is the partial pressure, this becomes

μ = −kT ln(φkT/p) = −kT ln Q + kT ln(p/p°), with Q = φkT/p°.

The quantity Q is a pure number that depends on T. At equilibrium the chemical potentials of the products add up to those of the reactants. For the elimination this reads

μ(MH) + μ(C₂H₄) − μ(MC₂H₅) = 0.

Insert μ, divide by kT and collect the pressures on one side. The equilibrium constant is

K_elim = [p(MH)/p°][p(C₂H₄)/p°] / [p(MC₂H₅)/p°] = Q(MH) Q(C₂H₄) / Q(MC₂H₅).

The three bond-breaking reactions have, in the same way,

K_C = Q(M) Q(C₂H₅) / Q(MC₂H₅)

K_β = Q(C₂H₄) Q(H) / Q(C₂H₅)

K_H = Q(M) Q(H) / Q(MH).

Multiply the first two and divide by the third. Q(M), Q(C₂H₅) and Q(H) each occur once above and once below the line, and Q(MH) moves to the numerator. Hence

K_elim = K_C K_β / K_H,

ln K_elim = ln K_C + ln K_β − ln K_H.  (2)

It remains to turn logarithms into enthalpies. Differentiate ln q at fixed volume:

kT² d(ln q)/dT = kT² (1/q) Σ_i [ε_i/(kT²)] exp(−ε_i/kT) = (1/q) Σ_i ε_i exp(−ε_i/kT) = u.

This is the mean energy u of one molecule. Since ln Q = ln φ + ln T + constant, and ln φ differs from ln q by ln V, which is held fixed,

kT² d(ln Q)/dT = u + kT²(1/T) = u + kT.

For an ideal gas pV/N = kT, so u + kT is the enthalpy per molecule. Each ln K is a sum of ln Q for products minus reactants, so

kT² d(ln K)/dT = ΔH.

This is the van 't Hoff equation. Applied to every term of equation (2), it gives equation (1) again.

**The enthalpy written out**

The second route also shows what a bond enthalpy contains. In the usual approximation of rigid rotation and harmonic vibration, q is a product of factors, so their contributions to u add. A vibration of frequency ν has levels (n + ½)hν, and its geometric series sums to

q_vib = exp(−hν/2kT) / [1 − exp(−hν/kT)].

Taking kT² d/dT of the logarithm gives hν/2 from the numerator and hν/[exp(hν/kT) − 1] from the denominator. Translation has φ proportional to T^(3/2) and gives (3/2)kT. Classical rotation of a nonlinear molecule has q proportional to T^(3/2) and gives another (3/2)kT; for a linear molecule q is proportional to T, which gives kT. With the kT from pV,

H = E + Σ {hν/2 + hν/[exp(hν/kT) − 1]} + H_rot + (5/2)kT,  (3)

where E is the electronic energy at the equilibrium structure, and H_rot is zero for an atom. In the ethyl radical the twisting of the two carbon groups against each other is treated as free rotation about one axis. Its q is proportional to T^(1/2), so it contributes kT/2 in place of a vibrational term. This assumes that the barrier to the twisting is small against kT; the barrier was not computed.

Equation (3) was tested with a hydrogen atom in the place of M. The reaction is then C₂H₆ → C₂H₄ + H₂, and the cycle at 298.15 K gives

4.214 + 1.492 − 4.136 = 1.570 eV.

The van 't Hoff slope, found by numerical differentiation of an equilibrium constant in which no radical appears, is also 1.570 eV. At 700 K both are 1.631 eV. The two sides share the same electronic energies and frequencies, so the agreement confirms the cycle and the thermal terms of ethane, ethylene and H₂, not the accuracy of those energies, which come from the MP2 calculation described below. That accuracy is modest. The H–H value of 4.136 eV lies about 0.37 eV below the 4.50 eV given by coupled-cluster theory in a large basis (cc-pVQZ). Going from 6-31G** to cc-pVTZ lowers the MP2 reaction energy by 0.08 eV. Classical rotation overstates the rotational energy of H₂ at 298.15 K by 0.002 eV. The thermal terms of the ethyl radical and the hydrogen atom cancel in the cycle and are not tested by it.

**Why the β C–H term is small**

When the β hydrogen leaves the ethyl radical, its carbon is left with one unpaired electron. The α carbon already has one. On neighbouring atoms, with their p orbitals parallel, the two electrons can pair in a π bond. Part of the cost of breaking the C–H bond is therefore repaid at once.

A two-orbital model shows the mechanism. Let a and b be the p orbitals on the two carbons, each of energy α₀, with coupling −t (t > 0) and negligible overlap. The combination (a + b)/√2 has energy

½(α₀ + α₀ − t − t) = α₀ − t.

Two electrons in it have energy 2α₀ − 2t, against 2α₀ when they stay on separate carbons. The gain is 2t. If one CH₂ group is turned by an angle θ about the C–C axis, only the component cos θ of its p orbital remains parallel to the other. The perpendicular component is odd under reflection in a plane in which the other orbital is even, so it does not couple. The gain becomes 2t cos θ in this model and vanishes at 90°. This angular form belongs to the model and was not compared with the twisting curve of real ethylene. The model omits the repulsion between the electrons, but it shows how to remove the π bond while keeping all the atoms: twist the molecule.

This suggests breaking the C–H bond in two steps. First remove the hydrogen and leave ethylene twisted by 90°, at an electronic cost D_noπ. Then let the molecule become planar, which releases E_π. With electronic energies E,

D_noπ = E(twisted) + E(H) − E(C₂H₅)

E_π = E(twisted) − E(planar).

Subtracting, E(twisted) cancels:

D_noπ − E_π = E(planar) + E(H) − E(C₂H₅) = D_β (electronic).  (4)

Equation (4) is an identity. The physical claim is the next one: without the π bond, the first step should cost about as much as an ordinary C–H bond, D_noπ ≈ D(C₂H₅–H). If so,

D_β ≈ D(C₂H₅–H) − E_π.  (5)

The energies that follow come from second-order perturbation theory on top of the Hartree–Fock mean field (MP2, basis 6-31G**), at structures found with Hartree–Fock and the smaller 3-21G basis. For twisted ethylene only the C–C length was relaxed, and the CH₂ groups kept their planar-ethylene shape. It was computed as a triplet, with parallel spins. A calculation with two electrons in the two p orbitals puts the triplet and the corresponding singlet 0.05 eV apart, so the choice of spin matters little here.

The results are D_noπ = 4.590 eV and E_π = 2.926 eV, so equation (4) gives

D_β (electronic) = 4.590 − 2.926 = 1.664 eV.

The electronic C–H bond energy of ethane is 4.607 eV, which differs from D_noπ by only 0.017 eV. The claim behind equation (5) therefore holds well at this level of theory. It was tested by requiring the twisting energy, 2.93 eV, to agree with the difference of the two C–H bond energies, 2.94 eV, within 0.35 eV. The much closer agreement found should not be read as the accuracy of either number, since errors of the method and of the partly relaxed structure may cancel.

The difference of the two C–H energies has a meaning of its own. Written out,

D(C₂H₅–H) − D_β = [E(C₂H₅) + E(H) − E(C₂H₆)] − [E(C₂H₄) + E(H) − E(C₂H₅)]
 = 2E(C₂H₅) − E(C₂H₆) − E(C₂H₄).

The hydrogen atom drops out. What remains is the energy released when two ethyl radicals exchange a hydrogen and become ethane and ethylene, a reaction whose net gain is one π bond.

The carbon–carbon distance tells the same story. At the Hartree–Fock/3-21G level it is 1.507 Å in the ethyl radical, 1.472 Å in twisted ethylene and 1.315 Å in planar ethylene. MP2/6-31G**, with only this distance varied, gives about 1.49, 1.46 and 1.34 Å, shifts of 0.01 to 0.02 Å that leave the order unchanged. Most of the shortening appears when the π bond is allowed to form.

**From electronic energy to enthalpy**

The vibrational frequencies were calculated with Hartree–Fock and the 3-21G basis, at starting structures whose coordinates differ from the relaxed ones by at most about 0.013 Å. At 298.15 K equation (3) changes D_β from 1.664 eV to 1.492 eV, or 144 kJ/mol. The classical terms cannot cause this decrease. The products have 4kT for ethylene and (5/2)kT for the hydrogen atom, while ethyl has 4kT + kT/2; the net change is +2kT. The vibrations must therefore lower D_β by more than the total change of 0.17 eV. The reason is that ethyl has more vibrations than ethylene, and their zero-point energy is lost with the bond.

The enthalpy D_β is 0.35 of the corresponding value for ethane, 4.214 eV. Neither value is converged in the basis: with cc-pVTZ the ethane bond energy rises by 0.06 eV, D_β falls by 0.04 eV and the ratio becomes 0.34. It is small in that comparison, though far from negligible: for a metal with D(M–C) = D(M–H), equation (1) reduces to ΔH_elim = D_β, and elimination still absorbs about 1.5 eV.

**The tin–ethyl bond**

Organotin compounds serve as precursors for SnO₂ films. The round inputs 2.8 eV for Sn–C and 3.3 eV for Sn–H are rough typical values, not data for a particular precursor. Equation (1) gives

ΔH_elim = 2.8 + 1.49 − 3.3 = 0.99 eV,

or 96 kJ/mol. Compared with breaking the Sn–C bond into radicals, the saving is

D(M–C) − ΔH_elim = D(M–H) − D_β = 3.3 − 1.49 = 1.81 eV.

The metal–carbon bond energy has cancelled. The figure is no better than the rough Sn–H input and should be read as about 1.8 eV. Elimination is thus cheaper in enthalpy than homolysis whenever D(M–H) > D_β. It releases heat only under the stricter condition D(M–H) > D(M–C) + D_β, which these tin values do not meet.

A direct calculation supports the size of the result, but not its second digit. For H₃Sn–C₂H₅ → SnH₄ + C₂H₄, with no radical involved, the electronic reaction energy is 1.36 eV. This is 0.37 eV above the estimate from equation (1). The two numbers are not the same quantity: the direct one has no vibrational or thermal terms, uses idealized structures and a small basis, and has hydrogen atoms as the other ligands, while the estimate rests on rough inputs. The calculation does not separate these causes. It was required to lie within 0.5 eV of the estimate and more than 1.5 eV from the 3.71 eV obtained with the ethane bond, and it meets both conditions. A fair reading is that this elimination costs about 1 eV, uncertain by several tenths.

The hydrocarbon term depends only weakly on the temperature and on the vibrational frequencies. Heating from 298.15 K to 700 K, taken as a rough deposition temperature, raises D_β by 0.04 to 0.05 eV, depending on the frequencies used; the matching changes in the two tin terms were not computed. Lowering all vibrational frequencies by 10 % raises it by 0.02 eV. The whole MP2 correlation contribution to the electronic D_β is −0.20 eV in the 6-31G** basis and −0.12 eV in the larger cc-pVTZ basis. That number shows that correlation matters, but it does not measure the error that remains beyond MP2. The inputs for tin act directly: an error of 0.1 eV in D(Sn–C) − D(Sn–H) moves ΔH_elim by 0.1 eV, a tenth of its value.

In a real reactor the assumption of free gas molecules may fail. If ethylene stays bound to the metal hydride, the enthalpy of releasing it, D(HM–C₂H₄), must be subtracted:

ΔH_bound = ΔH_elim − D(HM–C₂H₄).

On a surface, the adsorption enthalpies of reactant and products enter as well. An oxidant, needed to form the oxide, opens other reactions. Nor does a low reaction enthalpy imply a fast reaction. The hydrogen must reach the metal, which calls for an accessible site there, and equation (1) contains no barrier. It cannot decide which route a given tin precursor takes.

**What each derivation assumes**

The first derivation needs only that enthalpy is a state function and that all species are taken at the same temperature and pressure, in the same standard states. It needs no ideal gas and no model of vibration. It therefore also holds in a solvent, provided that every bond enthalpy refers to that solvent; gas-phase values may not be mixed in.

The second derivation assumes ideal gases and Boltzmann statistics. The harmonic and rigid-rotor approximations enter only with equation (3), when numbers are wanted, and not in the proof of equation (1). It also yields the equilibrium constants themselves. Multiplying equation (2) by −kT shows that the standard Gibbs energies obey the same sum as the enthalpies,

ΔG_elim = ΔG_C + ΔG_β − ΔG_H,

and the van 't Hoff equation shows that K_elim grows with temperature as long as ΔH_elim is positive, as it is in the tin example.

Both derivations require the same fragment M in the two metal bonds and free ethylene as the product. Neither explains why D_β is small. That depends on the electronic structure of the hydrocarbon, and since no metal appears in the definition of D_β, the same small term enters equation (1) for every metal ethyl. The computed values are collected in the numerical output below.

Calculated quantities

```
C-C length (HF/3-21G), angstrom
  ethane                          1.542
  ethyl radical                   1.507
  planar ethylene                 1.315
  twisted triplet ethylene        1.472
Largest coordinate shift between frequency
  and relaxed geometry, angstrom  0.013
Electronic energies (MP2/6-31G**), eV
  C-H bond of ethane              4.607
  beta C-H bond of ethyl          1.664
  same bond, pi bond prevented    4.590
  pi energy from twisting         2.926
  ethane minus beta C-H energy    2.942
  mismatch of the two pi values   -0.017
  twisted singlet-triplet gap     0.054
Ethyl radical <S^2> (pure: 0.75)  0.762
Bond enthalpies at 298.15 K, eV
  C-H bond of ethane              4.214
  beta C-H bond of ethyl          1.492
  H-H bond                        4.136
beta C-H bond of ethyl, kJ/mol    143.9
beta / ethane C-H ratio           0.354
Test with H as M: C2H6 -> C2H4 + H2, eV
  298.15 K: van 't Hoff 1.56978, cycle 1.56978
  700.00 K: van 't Hoff 1.63053, cycle 1.63053
Tin-ethyl example, eV (first two: rough inputs)
  Sn-C bond enthalpy              2.8
  Sn-H bond enthalpy              3.3
  elimination enthalpy            0.99
  with ethane C-H value (wrong)   3.71
  saving against Sn-C homolysis   1.81
elimination enthalpy, kJ/mol      96
Direct check H3Sn-C2H5 -> SnH4 + C2H4
  (MP2; def2-SVP on Sn, 6-31G* on C and H)
  assumed Sn-C, Sn-H, angstrom    2.17, 1.71
  electronic reaction energy, eV  1.36
Changes in beta C-H energy, eV
  heating to 700 K                +0.040
  frequencies lowered by 10 %     +0.020
  whole MP2 correlation part      -0.197
```
